# Where the two surface-potential iterations converge: notes on a Ge MOS structure

## Premises and notation

I take a p-type body with uniform doping $N_A$, Boltzmann statistics for the electrons, and an oxide whose charge does not depend on bias. The bands bend downward for $\psi>0$, and $V_{CB}$ is the channel-to-body voltage, positive in reverse bias. With $\phi_t=k_BT/q$ I write

$$V=V_{GB}-V_{FB},\qquad \Psi_0=2\phi_F+V_{CB},\qquad E(\psi)=e^{(\psi-\Psi_0)/\phi_t}.$$

The electron density where the potential is $\psi$ is $N_A E(\psi)$. I neglect holes wherever $\psi>0$ and set the field to zero at $\psi=0$. One integration of Poisson's equation then gives the surface field $\mathcal E_s$:

$$\mathcal E_s^2=\frac{2qN_A}{\epsilon_s}\left[\psi_s+\phi_tE(\psi_s)-\phi_te^{-\Psi_0/\phi_t}\right].$$

I drop the last term, which is 1.7 × 10⁻²⁶ V in the setting below. Gauss's law, $\epsilon_s\mathcal E_s=C_{ox}(V-\psi_s)$, turns this into

$$u\equiv V-\psi_s=\gamma\sqrt{\psi_s+\phi_tE(\psi_s)},\qquad \gamma=\frac{\sqrt{2q\epsilon_sN_A}}{C_{ox}}.$$

The semiconductor charge per area has magnitude $C_{ox}\gamma\sqrt{\psi_s+\phi_tE}$. Its derivative with respect to $\psi_s$ has a doping term and an electron term:

$$C_b=\frac{\gamma^2C_{ox}}{2u},\qquad C_i=C_bE(\psi_s).$$

By convention I call $\phi_F+V_{CB}<\psi_s<\Psi_0$ weak inversion and $\Psi_0<\psi_s<\Psi_0+6\phi_t$ moderate inversion.

**Setting.** The body is Ge at 300 K with $N_A=$ 10¹⁷ cm⁻³ and a relative permittivity of 16.2 (compiled value, Ioffe Institute). The equivalent oxide thickness is 1 nm, referred to an assumed relative permittivity of 3.9. I use an assumed $\phi_F=$ 0.22 V, so the potentials below belong to this model. The bias is $V_{CB}=$ 1 V and $V=$ 1.5 V. This gives $\phi_t=$ 25.9 mV, $\gamma^2=$ 3.85 mV and $\Psi_0=$ 1.44 V.

## The attempt, wrong from its second step on

**This attempt is wrong. I keep it for its faulty line.**

I want $\psi_s$ at the stated bias. Squaring the potential equation and solving for the exponential gives

$$\phi_tE(\psi)=A(\psi),\qquad A(\psi)=\frac{(V-\psi)^2}{\gamma^2}-\psi,$$

and the logarithm suggests the iteration

$$\psi\leftarrow\Psi_0+\phi_t\ln\frac{A(\psi)}{\phi_t}.$$

I start at $\psi=\Psi_0$. There $A=$ −0.506 V, so the logarithm has a negative argument. To keep it real I take the modulus:

$$\psi\leftarrow\Psi_0+\phi_t\ln\frac{|A(\psi)|}{\phi_t}.\qquad\text{(wrong)}$$

The iterates are:

| step | $\psi$ (V) |
|---|---|
| 0 | 1.4400 |
| 1 | 1.5169 |
| 2 | 1.5440 |
| 3 | 1.5356 |
| 4 | 1.5394 |
| limit | 1.5383 |

The slope of this map at its limit is −0.421. Its magnitude is below one, so the limit attracts.

**Wrong answer:** $\psi_s=$ 1.538 V, and the logarithmic iteration converges at this bias.

## The symptom

The limit, which I call $\psi_w$, exceeds the applied $V$. It gives $V-\psi_w=$ −38.3 mV, whereas the potential equation makes $u$ equal to $\gamma$ times a positive square root. So $V-\psi_w$, the oxide voltage measured from its flat-band value, has the wrong sign.

Substitution shows the same failure. The gate voltage that belongs to $\psi_w$ is

$$\psi_w+\gamma\sqrt{\psi_w+\phi_tE(\psi_w)},$$

which is 1.640 V instead of 1.5 V. The iteration has converged, but to a root of another equation.

## The faulty line

The fault is the replacement of $A$ by $|A|$. A fixed point of the modified map satisfies $|A|=\phi_tE$, which covers two cases:

$$A=+\phi_tE\qquad\text{or}\qquad A=-\phi_tE.$$

The first is the squared potential equation. The second reads

$$(V-\psi)^2=\gamma^2\left[\psi-\phi_tE(\psi)\right],$$

in which the electron term has the wrong sign. My limit solves this second equation.

The negative argument was a message about the domain. For $0\le\psi\le V$,

$$A'(\psi)=-\frac{2(V-\psi)}{\gamma^2}-1<0,$$

so $A$ is positive below one potential $\psi_d$ and negative above it. Setting $A=0$ gives $\psi_d+\gamma\sqrt{\psi_d}=V$, or

$$\psi_d=\left(\sqrt{V+\frac{\gamma^2}{4}}-\frac{\gamma}{2}\right)^2.$$

This is the surface potential without electrons, 1.4259 V here. My start $\Psi_0$ lies above it, outside the domain of the logarithm. The physical root has $A=\phi_tE>0$ and lies below $\psi_d$, by 0.373 mV.

A start below $\psi_d$ makes the first logarithm real, but it does not make the physical root attracting. That takes a slope condition.

## The mended derivation

For a continuously differentiable map $g$ with fixed point $\psi_s$, the iteration converges from every start close enough to $\psi_s$ if $|g'(\psi_s)|<1$. If $|g'(\psi_s)|>1$, the fixed point repels nearby iterates. At magnitude one the slope does not decide.

**Square-root form.** The map is

$$g_1(\psi)=V-\gamma\sqrt{\psi+\phi_tE(\psi)}.$$

Since $\phi_tE'=E$, its derivative at the fixed point is

$$g_1'=-\frac{\gamma(1+E)}{2\sqrt{\psi_s+\phi_tE}}=-\frac{\gamma^2(1+E)}{2u}=-\frac{C_b+C_i}{C_{ox}}.$$

It converges locally if

$$\boxed{C_i+C_b<C_{ox}}.$$

**Logarithmic form.** The map is $g_2=\Psi_0+\phi_t\ln(A/\phi_t)$, defined for $A>0$. At the physical fixed point $A=\phi_tE$, hence

$$g_2'=\phi_t\frac{A'}{A}=-\frac{1+2u/\gamma^2}{E}=-\frac{C_{ox}+C_b}{C_i},$$

where I used $2u/\gamma^2=C_{ox}/C_b$ and $E=C_i/C_b$. It converges locally if

$$\boxed{C_i>C_{ox}+C_b}.$$

In weak inversion $E<1$, so $C_i<C_b<C_{ox}+C_b$ and the logarithmic form repels.

**The gap.** Both slopes have magnitude above one when

$$C_{ox}-C_b<C_i<C_{ox}+C_b.$$

The gap is $2C_b$ wide, measured in $C_i$ at a given $C_b$.

**One gap along the bias axis.** Let $S=\psi_s+\phi_tE$ and

$$r_\pm=\frac{C_i\pm C_b}{C_{ox}}=\frac{\gamma(E\pm1)}{2\sqrt S}.$$

The square-root form needs $r_+<1$ and the logarithmic form needs $r_->1$. Differentiation gives

$$\frac{dr_+}{d\psi_s}=\frac{\gamma}{2S^{3/2}}\left[E\left(\frac{\psi_s}{\phi_t}-1\right)+\frac{E^2-1}{2}\right],$$

$$\frac{dr_-}{d\psi_s}=\frac{\gamma}{2S^{3/2}}\left[\frac{E\psi_s}{\phi_t}+\frac{E^2+1}{2}\right].$$

I restrict $\psi_s$ to values from $\phi_t$ upward. At $\psi_s=\phi_t$ the first bracket is negative. It then increases and changes sign once. So $r_+$ starts at 0.193, falls, and afterwards rises without bound, crossing one at a single potential $\psi_1$. The second bracket is positive, so $r_-$ rises from a negative value and crosses one at a single potential $\psi_2$. Because $r_+>r_-$, we have $\psi_1<\psi_2$.

The gate voltage obeys $dV/d\psi_s=1+r_+>0$, so this order carries over to $V$:

| range of $V$ at this $V_{CB}$ | square-root form | logarithmic form |
|---|---|---|
| below 1.6498 V, with $\psi_s\ge\phi_t$ | converges locally | repels |
| between the two edges | repels | repels |
| above 1.6523 V | repels | converges locally |

The gap spans 1.23 mV in surface potential and 2.49 mV in gate voltage. Its lower edge lies 3.99 $\phi_t$ above $\Psi_0$, and both edges fall within moderate inversion as defined above. At the midpoint in surface potential the slopes are −1.018 for the square-root form and −1.018 for the logarithmic form.

**Closing the gap.** I can average the old value with the square-root update:

$$\psi\leftarrow\tfrac12\left[\psi+g_1(\psi)\right].$$

The slope becomes $(1-r_+)/2$. Inside the gap $1<r_+<1+2C_b/C_{ox}$, so this slope lies between $-C_b/C_{ox}$ and zero. For $\psi_s\ge\phi_t$,

$$\frac{C_b}{C_{ox}}=\frac{\gamma}{2\sqrt S}<\frac{\gamma}{2\sqrt{\phi_t}},$$

and the right-hand side is 0.193. The averaged iteration therefore converges locally throughout the gap.

## The same bias, done again

The bias $V=$ 1.5 V lies below the gap, so I use the square-root form, again from $\Psi_0$:

| step | $\psi$ (V) |
|---|---|
| 0 | 1.44000 |
| 1 | 1.42483 |
| 2 | 1.42552 |
| 3 | 1.42549 |
| limit | 1.42549 |

The limit lies in weak inversion. There $C_b/C_{ox}=$ 0.0259 and $C_i/C_{ox}=$ 0.0148, which give a slope of −0.0406 for the square-root form and −69.5 for the logarithmic form. The first attracts and the second repels.

## Size of the error

The modulus raised the surface potential from 1.425 V to 1.538 V, an error of 113 mV or 4.36 $\phi_t$. The surface electron density is $N_AE(\psi_s)$, so it comes out too large by the factor

$$e^{(\psi_w-\psi_s)/\phi_t},$$

which is 78.5. In density, the faulty value is 4.48 × 10¹⁸ cm⁻³ and the mended one 5.71 × 10¹⁶ cm⁻³.

The verdict on convergence was wrong as well. Even a genuine state with surface potential $\psi_w$, reached at the higher gate voltage found under the symptom, lies below $\psi_1$. The logarithmic form repels there too. The small slope in the attempt belonged to the root with the reversed electron term, and it says nothing about the physical root.